**Field flattening by a high-permittivity film between gate and drain**

The program tests a first-order law for the thickness-averaged lateral field F(x) in a film of relative permittivity k and thickness t that bridges facing gate and drain walls a distance L apart at voltage V. The semiconductor has relative permittivity ks, and s is the depleted sheet charge divided by the vacuum permittivity. A two-dimensional finite-volume Poisson solver asserts the film law, the near inverse-square fall of its error with k, and the field inside the semiconductor. Further assertions cover the corner exponents, the flat-electrode results, the failure of a film that touches only the gate, and the linearized treatment of a saturating film. In the example, with constant film permittivity, the lateral surface field 5 nm from the gate falls from about 7 MV/cm with an ordinary filler to 1.24 MV/cm with k = 300. The flux on the gate wall rises from 6.0 to 87 pC/mm, and the film capacitance is 0.80 pF/mm. The output also sizes permittivity saturation, local breakdown margins, gate tunnelling and other neglected effects, using assumed rough material values.

## Program and output

```python
# Result under test: a high-permittivity film that bridges the facing walls of
# gate (0 V) and drain (V) makes the lateral field nearly uniform:
#   F(x) = V/L + s(L-2x)/(2 k t)
#          + (ks+1)V/(pi k t) [u ln u + (1-u) ln(1-u) + 1/2],  u = x/L
# F: film-averaged d(phi)/dx, L: gap, t: film and wall height,
# k, ks: relative permittivities of film and semiconductor,
# s: depleted sheet charge divided by the vacuum permittivity (V/nm).
# Lengths are in nm, potentials in V, fields in V/nm (1 V/nm = 10 MV/cm).
# The semiconductor fills y < 0; air lies above the film and the metals.
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import xlogy

L, t, V = 1000.0, 300.0, 100.0
k_semi, k_high, k_low = 9.0, 300.0, 7.5
density_cm2 = 8e12
sheet = const.e * density_cm2 * 1e4 / const.epsilon_0 * 1e-9
mean_field = V / L
FAR = 1e5


def graded(length, first, ratio):
    count = int(np.ceil(np.log(1 + length * (ratio - 1) / first)
                        / np.log(ratio)))
    steps = ratio ** np.arange(count)
    return np.r_[0.0, np.cumsum(steps * length / steps.sum())]


def two_ended(a, b, first):
    half = graded((b - a) / 2, first, 1.15)
    return np.r_[a + half, (b - half[::-1])[1:]]


def solve(k_film, charge=0.0, coplanar=False, film_end=L, first=0.5):
    """Finite-volume Poisson solution; electrons keep the sheet at phi <= V."""
    outer = graded(FAR, first, 1.25)
    x = np.r_[-outer[::-1], two_ended(0, L / 2, first)[1:],
              two_ended(L / 2, L, first)[1:], L + outer[1:]]
    y = np.r_[-outer[::-1], two_ended(0, t, first)[1:], t + outer[1:]]
    hx, hy = np.diff(x), np.diff(y)
    xc, yc = (x[1:] + x[:-1]) / 2, (y[1:] + y[:-1]) / 2
    XC, YC = np.meshgrid(xc, yc, indexing="ij")
    eps = np.ones_like(XC)
    eps[YC < 0] = k_semi
    if coplanar:
        eps[YC > 0] = k_film
    else:
        eps[(YC > 0) & (YC < t) & (XC > 0) & (XC < film_end)] = k_film
    nx, ny = len(x), len(y)
    gx, gy = np.zeros((nx - 1, ny)), np.zeros((nx, ny - 1))
    part = eps * hy[None, :] / 2
    gx[:, :-1] += part
    gx[:, 1:] += part
    gx /= hx[:, None]
    part = eps * hx[:, None] / 2
    gy[:-1] += part
    gy[1:] += part
    gy /= hy[None, :]
    node = np.arange(nx * ny).reshape(nx, ny)
    a = np.r_[node[:-1].ravel(), node[:, :-1].ravel()]
    b = np.r_[node[1:].ravel(), node[:, 1:].ravel()]
    g = np.r_[gx.ravel(), gy.ravel()]
    K = coo_matrix((np.r_[g, g, -g, -g],
                    (np.r_[a, b, a, b], np.r_[a, b, b, a])),
                   shape=(nx * ny, nx * ny)).tocsr()
    X, Y = np.meshgrid(x, y, indexing="ij")
    tol = 1e-6
    metal_y = (Y > -tol) & (Y < (0.0 if coplanar else t) + tol)
    gate, drain = metal_y & (X < tol), metal_y & (X > L - tol)
    free = np.flatnonzero(~(gate | drain).ravel())
    phi = np.where(drain, V, 0.0).ravel()
    rhs = -(K @ phi)[free]
    lu = splu(K[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
              diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    j0, jt = int(np.argmin(abs(y))), int(np.argmin(abs(y - t)))
    gap = np.flatnonzero((x > tol) & (x < L - tol))
    place = np.searchsorted(free, node[gap, j0])
    source = charge * (hx[gap - 1] + hx[gap]) / 2
    load = rhs.copy()
    load[place] += source
    solution = lu.solve(load)
    edge = None
    if charge > 0 and solution[place].max() > V:
        unit = np.zeros((len(free), len(gap)))
        unit[place, np.arange(len(gap))] = 1.0
        response = lu.solve(unit)
        G = response[place]
        depleted = solution[place]
        active = depleted > V
        for _ in range(100):
            electrons = np.zeros(len(gap))
            electrons[active] = np.linalg.solve(
                G[np.ix_(active, active)], depleted[active] - V)
            now = depleted - G @ electrons
            new = np.where(active, electrons > 0, now > V + 1e-9)
            if np.array_equal(new, active):
                break
            active = new
        else:
            raise AssertionError("electron distribution did not converge")
        solution = solution - response @ electrons
        edge = x[gap[active][0]]
    phi[free] = solution
    return SimpleNamespace(x=x, y=y, xc=xc, phi=phi.reshape(nx, ny),
                           j0=j0, jt=jt, gap=gap, edge=edge)


def surface_field(r, position):
    return np.interp(position, r.xc, np.diff(r.phi[:, r.j0]) / np.diff(r.x))


def film_field(r):
    mean = trapezoid(r.phi[:, r.j0:r.jt + 1], r.y[r.j0:r.jt + 1], axis=1) / t
    inside = (r.xc > 0) & (r.xc < L)
    return r.xc[inside], (np.diff(mean) / np.diff(r.x))[inside]


def film_law(x, k):
    u = x / L
    return (mean_field + sheet * (L - 2 * x) / (2 * k * t)
            + (k_semi + 1) * V / (np.pi * k * t)
            * (xlogy(u, u) + xlogy(1 - u, 1 - u) + 0.5))


def buried_field(r, px, py):
    i, j = np.searchsorted(r.x, px) - 1, np.searchsorted(r.y, py) - 1
    p = r.phi[i:i + 2, j:j + 2]
    fx = (p[1] - p[0]).mean() / (r.x[i + 1] - r.x[i])
    fy = (p[:, 1] - p[:, 0]).mean() / (r.y[j + 1] - r.y[j])
    return r.xc[i], -(r.y[j] + r.y[j + 1]) / 2, fx, fy


def under_gate(r, position):
    drop = (r.phi[:, r.j0 - 1] - r.phi[:, r.j0]) / (r.y[r.j0] - r.y[r.j0 - 1])
    return np.interp(position, r.x, drop)


# Film law: small error that falls as the inverse square of permittivity
high = solve(k_high, sheet)
law_error = {}
for k, r in ((100.0, solve(100.0, sheet)), (200.0, solve(200.0, sheet)),
             (k_high, high)):
    assert r.edge is None
    xf, ff = film_field(r)
    law_error[k] = np.max(abs(ff - film_law(xf, k))) / mean_field
assert law_error[k_high] < 0.01
error_ratio = law_error[100.0] / law_error[200.0]
assert 3.0 < error_ratio < 4.6

# Semiconductor field in the limit of very large film permittivity
limit = solve(3e4)
for px in (-20.0, 20.0, 200.0):
    cx, cz, fx, fy = buried_field(limit, px, -20.0)
    ex = mean_field / np.pi * (np.arctan(cx / cz) + np.arctan((L - cx) / cz))
    ey = mean_field / (2 * np.pi) * np.log((cx**2 + cz**2)
                                           / ((L - cx)**2 + cz**2))
    assert np.hypot(fx - ex, fy - ey) < 0.03 * np.hypot(ex, ey)


# Corner exponents from a discretized angular eigenvalue problem
def corner_exponents(ratio, cells=450):
    h = 1.5 * np.pi / cells
    e = np.where(np.arange(cells) < 2 * cells // 3, 1.0, ratio)
    mass = (e[1:] + e[:-1]) / 2 * h
    diagonal = (e[1:] + e[:-1]) / h / mass
    off = -e[1:-1] / h / np.sqrt(mass[1:] * mass[:-1])
    values = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 1))
    return np.sqrt(values[0])


exponent = {}
for k in (k_low, k_high):
    exponent[k] = 2 / np.pi * np.arctan(np.sqrt(2 * k / k_semi + 1))
    found = corner_exponents(k / k_semi)
    assert np.allclose(found, [exponent[k], 2 - exponent[k]], atol=1e-3)

# Flat electrodes: electrode-driven potential is independent of permittivity
flat_high, flat_air = solve(k_high, coplanar=True), solve(1.0, coplanar=True)
xg = flat_high.x[flat_high.gap]
exact = V / np.pi * np.arccos(1 - 2 * xg / L)
for r in (flat_high, flat_air):
    assert np.max(abs(r.phi[r.gap, r.j0] - exact)) < 0.01 * V

# Flat electrodes with partial depletion under an ordinary dielectric
flat_low = solve(k_low, sheet, coplanar=True)
k_sum = k_semi + k_low
d_flat = 2 * k_sum * V / (np.pi * sheet)
assert d_flat < L
xd = np.minimum(xg, d_flat)
profile = sheet / k_sum * (np.sqrt(xd * (d_flat - xd))
                          + d_flat * np.arcsin(np.sqrt(xd / d_flat)))
assert np.max(abs(flat_low.phi[flat_low.gap, flat_low.j0] - profile)) < .015 * V
# The edge can only be located to about two local grid steps
assert abs(flat_low.edge - d_flat) < 0.1 * d_flat

# Same walls, ordinary filler: crowding, with a grid-refinement check
low, low_coarse = solve(k_low, sheet), solve(k_low, sheet, first=1.0)
assert low.edge is not None
low5, high5 = surface_field(low, 5.0), surface_field(high, 5.0)
assert abs(surface_field(low_coarse, 5.0) / low5 - 1) < 0.05
assert low5 > 2 * high5
window = np.linspace(-100, 0, 401)
bottom = {n: trapezoid(under_gate(r, window), window) / 100
          for n, r in (("low", low), ("high", high))}
assert bottom["low"] > bottom["high"]
to_pC_mm = const.epsilon_0 * 1e9
wall_low = k_low * t * film_field(low)[1][0] * to_pC_mm
wall_high = k_high * t * film_field(high)[1][0] * to_pC_mm
assert wall_high > wall_low

# A film that touches only the gate moves the gate-edge peak to its free end
stub = solve(k_high, film_end=L / 2)
stub_drop = np.interp(L / 2, stub.x, stub.phi[:, stub.j0])
stub_peak = surface_field(stub, L / 2 + 5)
assert stub_drop < 0.15 * V and stub_peak > 2 * mean_field

# Saturating film E = D/k + b D^3, differential permittivity halved at E_half
E_half = 0.05
D_half = 0.75 * k_high * E_half
b = 1 / (3 * k_high * D_half**2)


def field_of(D):
    return D / k_high + b * D**3


u = np.linspace(0, 1, 4001)
D_change = (-sheet * L * u + (k_semi + 1) * V / np.pi
            * (xlogy(u, u) + xlogy(1 - u, 1 - u))) / t
D_gate = brentq(lambda D: trapezoid(field_of(D + D_change), u) - mean_field,
                0, 200)
saturated_edge = field_of(D_gate)
D_mean = brentq(lambda D: field_of(D) - mean_field, 0, 200)
k_diff = 1 / (1 / k_high + 3 * b * D_mean**2)
linearized_edge = film_law(0.0, k_diff)
assert abs(linearized_edge / saturated_edge - 1) < 0.05


# Sizes of neglected effects
def log10_tunnelling(field, barrier_eV=1.0, mass=0.2):
    return -(4 * np.sqrt(2 * mass * const.m_e) * (barrier_eV * const.e)**1.5
             / (3 * const.hbar * const.e * field * 1e9)) / np.log(10)


depth = 20.0
gate_low, gate_high = under_gate(low, -5.0), under_gate(high, -5.0)
total = {n: np.hypot(*buried_field(r, 20.0, -depth)[2:])
         for n, r in (("low", low), ("high", high))}
rough_semi, rough_film = 0.3, 0.2
leak_edge = (k_semi + 1) * V / (2 * np.pi * k_high * t)
sheet_edge = sheet * L / (2 * k_high * t)
M = 10.0
print(f"gap L = {L:.0f} nm, film and wall height t = {t:.0f} nm")
print(f"drain voltage = {V:.0f} V, mean field V/L = {M*mean_field:.2f} MV/cm")
print(f"relative permittivity: semiconductor {k_semi}, high {k_high}, "
      f"ordinary {k_low}")
print(f"sheet density = {density_cm2:.1e} cm^-2")
print(f"sheet charge = {const.e*density_cm2*1e6:.3f} uC/cm2")
print(f"flatness ratio (ks+1)L/(2 pi k t) = {leak_edge/mean_field:.4f}")
print(f"edge field from sheet charge = {M*sheet_edge:.4f} MV/cm")
print(f"edge field from leakage flux = {M*leak_edge:.4f} MV/cm")
print(f"voltage for zero film-averaged drain field, no leakage flux = {sheet_edge*L:.2f} V")
print(f"film law at gate wall = {M*film_law(0.0, k_high):.4f} MV/cm")
print(f"solver, film average at gate wall = {M*film_field(high)[1][0]:.4f} MV/cm")
print(f"film law at drain wall = {M*film_law(L, k_high):.4f} MV/cm")
for k, e in law_error.items():
    print(f"largest film-law error at k={k:.0f}: {100*e:.3f} % of V/L")
print(f"error ratio, k=100 to k=200 = {error_ratio:.2f}")
print(f"corner exponent lambda: ordinary {exponent[k_low]:.4f}, "
      f"high {exponent[k_high]:.4f}")
print("lateral surface field, MV/cm (x in nm: ordinary, high)")
for px in (5, 20, 100, 500, 900):
    print(f"  x={px}: {M*surface_field(low, px):.3f}, "
          f"{M*surface_field(high, px):.3f}")
print(f"edge-field reduction at x=5 nm = {low5/high5:.2f} times")
print(f"depletion width, ordinary filler with walls = {low.edge:.0f} nm")
print(f"depletion width, flat electrodes: law {d_flat:.0f} nm, "
      f"solver {flat_low.edge:.0f} nm")
print(f"flat electrodes, no sheet charge, field at 5 nm: k=300 "
      f"{M*surface_field(flat_high, 5):.2f}, k=1 "
      f"{M*surface_field(flat_air, 5):.2f} MV/cm")
print(f"gate-only film to x=500 nm: potential at its end = {stub_drop:.2f} V")
print(f"gate-only film: field 5 nm past its end = {M*stub_peak:.2f} MV/cm")
print(f"flux on gate wall: ordinary {wall_low:.2f}, high {wall_high:.2f} pC/mm")
print(f"mean vertical field under last 100 nm of gate: ordinary "
      f"{M*bottom['low']:.2f}, high {M*bottom['high']:.2f} MV/cm")
print(f"gate-drain film capacitance k t/L = {k_high*t/L*to_pC_mm:.3f} pF/mm")
print(f"total field near x=20 nm, depth 20 nm: ordinary {M*total['low']:.2f}, "
      f"high {M*total['high']:.2f} MV/cm")
print(f"that field / rough semiconductor strength {M*rough_semi:.0f} MV/cm: "
      f"{total['low']/rough_semi:.2f}, {total['high']/rough_semi:.2f}")
print(f"film field at gate / rough film strength {M*rough_film:.0f} MV/cm: "
      f"{film_law(0.0, k_high)/rough_film:.2f}")
print(f"saturation: assumed half-permittivity field = {M*E_half:.1f} MV/cm")
print(f"saturation: differential permittivity at V/L = {k_diff:.1f}")
print(f"saturation: edge film field, nonlinear {M*saturated_edge:.3f}, "
      f"linearized {M*linearized_edge:.3f} MV/cm")
print(f"vertical field 5 nm inside gate edge: ordinary {M*gate_low:.2f}, "
      f"high {M*gate_high:.2f} MV/cm")
print(f"log10 tunnelling factor (1 eV, 0.2 m_e): ordinary "
      f"{log10_tunnelling(gate_low):.1f}, high {log10_tunnelling(gate_high):.1f}")
print(f"estimated drop across 20 nm barrier = {sheet*depth/k_semi:.2f} V")
print(f"edge-field change if ks rises by 1 = "
      f"{M*V/(2*np.pi*k_high*t):.4f} MV/cm")
print(f"thermal voltage at 425 K = {const.k*425/const.e:.4f} V")
print("every check passed")
```

Printed output:

```
gap L = 1000 nm, film and wall height t = 300 nm
drain voltage = 100 V, mean field V/L = 1.00 MV/cm
relative permittivity: semiconductor 9.0, high 300.0, ordinary 7.5
sheet density = 8.0e+12 cm^-2
sheet charge = 1.282 uC/cm2
flatness ratio (ks+1)L/(2 pi k t) = 0.0177
edge field from sheet charge = 0.0804 MV/cm
edge field from leakage flux = 0.0177 MV/cm
voltage for zero film-averaged drain field, no leakage flux = 8.04 V
film law at gate wall = 1.0981 MV/cm
solver, film average at gate wall = 1.0958 MV/cm
film law at drain wall = 0.9373 MV/cm
largest film-law error at k=100: 2.016 % of V/L
largest film-law error at k=200: 0.522 % of V/L
largest film-law error at k=300: 0.234 % of V/L
error ratio, k=100 to k=200 = 3.86
corner exponent lambda: ordinary 0.6502, high 0.9230
lateral surface field, MV/cm (x in nm: ordinary, high)
  x=5: 7.070, 1.243
  x=20: 4.270, 1.161
  x=100: 2.275, 1.080
  x=500: 0.742, 0.990
  x=900: 0.000, 0.930
edge-field reduction at x=5 nm = 5.69 times
depletion width, ordinary filler with walls = 717 nm
depletion width, flat electrodes: law 726 nm, solver 750 nm
flat electrodes, no sheet charge, field at 5 nm: k=300 4.60, k=1 4.60 MV/cm
gate-only film to x=500 nm: potential at its end = 3.47 V
gate-only film: field 5 nm past its end = 5.51 MV/cm
flux on gate wall: ordinary 6.01, high 87.32 pC/mm
mean vertical field under last 100 nm of gate: ordinary 2.82, high 1.15 MV/cm
gate-drain film capacitance k t/L = 0.797 pF/mm
total field near x=20 nm, depth 20 nm: ordinary 3.35, high 1.43 MV/cm
that field / rough semiconductor strength 3 MV/cm: 1.12, 0.48
film field at gate / rough film strength 2 MV/cm: 0.55
saturation: assumed half-permittivity field = 0.5 MV/cm
saturation: differential permittivity at V/L = 91.2
saturation: edge film field, nonlinear 1.352, linearized 1.323 MV/cm
vertical field 5 nm inside gate edge: ordinary 6.39, high 1.88 MV/cm
log10 tunnelling factor (1 eV, 0.2 m_e): ordinary -2.1, high -7.1
estimated drop across 20 nm barrier = 3.22 V
edge-field change if ks rises by 1 = 0.0018 MV/cm
thermal voltage at 425 K = 0.0366 V
every check passed
```
